**Protonated disiloxane: bond lengths and heterolytic cleavage**

The program compares disiloxane, M, with its oxygen-protonated form, MH$^+$. $P(r)$ is the proton affinity at common Si–O length $r$ with the proton position held, and $D_0$ and $D_+$ are the energies for removing $\mathrm{SiH_3^+}$ from M and MH$^+$. It asserts that both relaxed Si–O bonds are longer in MH$^+$, that the two bonds in each molecule agree within 0.01 Å, and that $P$ rises between all sampled lengths. It also asserts that the slope of $P$ from energies agrees with nuclear gradients within 3%, and that, at the relaxed geometry of M, the electrostatic energy $e\varphi$ of the proton agrees with the energy change computed with the electron density frozen. For both Hartree–Fock and MP2 it asserts $D_0>D_+>0$ and a larger proton affinity for silanolate than for disiloxane. The output shows a mean lengthening of 0.164 Å and an MP2 lowering of the cleavage energy from 1005 to 279 kJ/mol. These are gas-phase electronic energies without zero-point, thermal or solvent contributions.

## Verification by program

```python
"""Protonation of the bridging oxygen in disiloxane, M = H3Si-O-SiH3.
Result under test: both Si-O bonds lengthen, and heterolytic cleavage
  MH+ -> SiH3+ + SiH3OH   costs less than   M -> SiH3+ + SiH3O-.
P(r) = E0(r) - E+(r): proton affinity at common Si-O length r, where E0 and
E+ are the energies of M and MH+. D0, D+: the two cleavage energies.
Internal units: hartree and bohr. Clamped nuclei, isolated molecules.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy"][0]
KJ = HARTREE * const.N_A / 1000.0

load = gto.basis.load
SMALL = {"H": load("3-21g", "H"),
         "O": load("3-21g", "O") + [[2, [0.8, 1.0]]],
         "Si": load("3-21g", "Si") + [[2, [0.45, 1.0]]]}
LARGE = {"H": load("6-31g", "H"),
         "O": load("6-31g*", "O") + [[0, [0.0845, 1.0]], [1, [0.0845, 1.0]]],
         "Si": load("6-31g*", "Si")}


def hartree_fock(symbols, xyz, charge, basis=SMALL, guess=None):
    mol = gto.M(atom=list(zip(symbols, xyz.tolist())), unit="Bohr",
                charge=charge, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def distance(x, i, j):
    return np.linalg.norm(x[i] - x[j])


def angle(x, i, j, k):
    a, b = x[i] - x[j], x[k] - x[j]
    c = a @ b / np.linalg.norm(a) / np.linalg.norm(b)
    return np.arccos(np.clip(c, -1.0, 1.0))


def starting_hessian(symbols, xyz):
    """Approximate stiffness; it affects the search, not the minimum."""
    radius = {"H": 0.31, "O": 0.66, "Si": 1.11}
    n = len(symbols)
    bonds = [(i, j) for i, j in itertools.combinations(range(n), 2)
             if distance(xyz, i, j) * BOHR
             < 1.3 * (radius[symbols[i]] + radius[symbols[j]])]
    terms = []
    for i, j in bonds:
        pair = {symbols[i], symbols[j]}
        if pair == {"Si", "O"}:
            k = 0.36 * (1.63 / (distance(xyz, i, j) * BOHR)) ** 6
        else:
            k = 0.50 if "O" in pair else 0.18
        terms.append((distance, (i, j), k))
    for j in range(n):
        near = [a if b == j else b for a, b in bonds if j in (a, b)]
        for i, k in itertools.combinations(near, 2):
            stiff = 0.08
            if symbols[j] == "O":
                stiff = 0.02 if symbols[i] == symbols[k] else 0.05
            terms.append((angle, (i, j, k), stiff))
    hess = 0.005 * np.eye(3 * n)
    for func, atoms, k in terms:
        row = np.zeros(3 * n)
        for c in range(3 * n):
            shift = np.zeros(3 * n)
            shift[c] = 1e-4
            shift = shift.reshape(n, 3)
            row[c] = (func(xyz + shift, *atoms)
                      - func(xyz - shift, *atoms)) / 2e-4
        hess += k * np.outer(row, row)
    return hess


def relax(symbols, xyz, charge):
    """Quasi-Newton search in Cartesian coordinates.

    A mirror plane in the starting structure is preserved, so distortions
    that break it are not explored.
    """
    x = xyz.copy()
    hess = starting_hessian(symbols, x)
    guess = old_grad = step = None
    for _ in range(30):
        mf = hartree_fock(symbols, x, charge, guess=guess)
        guess = mf.make_rdm1()
        grad = mf.nuc_grad_method().kernel().ravel()
        if np.max(np.abs(grad)) < 5e-4:
            return x, mf, grad.reshape(-1, 3)
        if step is not None:
            y = grad - old_grad
            if y @ step > 1e-8:
                hs = hess @ step
                hess += (np.outer(y, y) / (y @ step)
                         - np.outer(hs, hs) / (step @ hs))
        step = -np.linalg.solve(hess, grad)
        step *= min(1.0, 0.3 / np.max(np.abs(step)))
        old_grad = grad
        x = x + step.reshape(-1, 3)
    raise AssertionError("geometry search did not converge")


def silyl(r, direction, si_h=1.475, o_si_h=109.0):
    """SiH3 bound to an oxygen at the origin; lengths in angstrom."""
    u = np.array(direction)
    w = np.sign(u[0]) * np.array([-u[1], u[0], 0.0])
    z = np.array([0.0, 0.0, 1.0])
    a = np.radians(o_si_h)
    atoms = [r * u]
    for phi in np.radians([0.0, 120.0, 240.0]):
        h = -np.cos(a) * u + np.sin(a) * (np.cos(phi) * w + np.sin(phi) * z)
        atoms.append(r * u + si_h * h)
    return atoms


def arms(theta):
    half = np.radians(theta / 2)
    return (np.array([-np.sin(half), -np.cos(half), 0.0]),
            np.array([np.sin(half), -np.cos(half), 0.0]))


# Relax all five species; M and MH+ start with unequal Si-O lengths.
sym_m = ["O"] + ["Si", "H", "H", "H"] * 2
sym_p = sym_m + ["H"]
origin = [np.zeros(3)]
left, right = arms(166.0)
start = np.array(origin + silyl(1.62, left) + silyl(1.64, right)) / BOHR
x_m, mf_m, grad_m = relax(sym_m, start, 0)
left, right = arms(132.0)
start = np.array(origin + silyl(1.78, left, 1.46, 105.0)
                 + silyl(1.81, right, 1.46, 105.0)
                 + [np.array([0.0, 0.97, 0.0])]) / BOHR
x_p, mf_p, _ = relax(sym_p, start, 1)
left, right = arms(120.0)
sym_ol = ["O", "Si", "H", "H", "H", "H"]
start = np.array(origin + silyl(1.65, left) + [0.96 * right]) / BOHR
x_ol, _, _ = relax(sym_ol, start, 0)
sym_ate = sym_ol[:5]
start = np.array(origin + silyl(1.56, left, 1.52, 114.0)) / BOHR
x_ate, _, _ = relax(sym_ate, start, -1)
sym_cat = ["Si", "H", "H", "H"]
ring = np.radians([0.0, 120.0, 240.0])
start = np.array(origin + [1.46 * np.array([np.cos(t), np.sin(t), 0.0])
                           for t in ring]) / BOHR
x_cat, _, _ = relax(sym_cat, start, 1)

r_m = np.array([distance(x_m, 0, 1), distance(x_m, 0, 5)]) * BOHR
r_p = np.array([distance(x_p, 0, 1), distance(x_p, 0, 5)]) * BOHR
assert abs(r_m[0] - r_m[1]) < 0.01 and abs(r_p[0] - r_p[1]) < 0.01
assert np.min(r_p) > np.max(r_m) + 0.03

# Stretch both bonds together, with and without a proton held at 0.97 A.
u1 = (x_m[1] - x_m[0]) / distance(x_m, 0, 1)
u2 = (x_m[5] - x_m[0]) / distance(x_m, 0, 5)
axis = x_m[5] - x_m[1]
normal = np.array([-axis[1], axis[0], 0.0])
normal /= np.linalg.norm(normal)
normal *= np.sign(normal[1])
proton = x_m[0] + normal * 0.97 / BOHR
offsets = np.array([-0.05, 0.0, 0.08, 0.16, 0.26])
e_neutral, e_cation, electrostatic = [], [], []
guess_m, guess_p = mf_m.make_rdm1(), None
for delta in offsets:
    x = x_m.copy()
    x[1:5] += u1 * delta / BOHR
    x[5:9] += u2 * delta / BOHR
    neutral = hartree_fock(sym_m, x, 0, guess=guess_m)
    cation = hartree_fock(sym_p, np.vstack([x, proton]), 1, guess=guess_p)
    guess_m, guess_p = neutral.make_rdm1(), cation.make_rdm1()
    with neutral.mol.with_rinv_origin(proton):
        inverse_distance = neutral.mol.intor("int1e_rinv")
    nuclear = np.sum(neutral.mol.atom_charges()
                     / np.linalg.norm(x - proton, axis=1))
    potential = nuclear - np.sum(guess_m * inverse_distance)
    e_neutral.append(neutral.e_tot)
    e_cation.append(cation.e_tot)
    electrostatic.append(-potential)
    if delta == 0.0:
        # Full energy functional with the electron density of M frozen.
        n = guess_m.shape[0]
        frozen = np.zeros_like(guess_p)
        frozen[:n, :n] = guess_m
        frozen_change = cation.energy_tot(dm=frozen) - neutral.e_tot
        assert abs(frozen_change - potential) < 1e-6
        grad_v = cation.nuc_grad_method().kernel()
e_neutral, e_cation = np.array(e_neutral), np.array(e_cation)
electrostatic = np.array(electrostatic)
affinity = e_neutral - e_cation
relaxation = affinity - electrostatic
assert np.all(np.diff(affinity) > 0)
assert np.all(relaxation > 0)


def interpolate(values):
    return np.poly1d(np.polyfit(offsets, values - values[1], 4))


slope_scan = interpolate(affinity).deriv()(0.0)
slope_es = interpolate(electrostatic).deriv()(0.0)
slope_relax = interpolate(relaxation).deriv()(0.0)
push = np.array([np.sum((grad_m[1:5] - grad_v[1:5]) @ u1),
                 np.sum((grad_m[5:9] - grad_v[5:9]) @ u2)]) / BOHR
assert np.all(push > 0)
assert abs(push.sum() / slope_scan - 1) < 0.03
curve = interpolate(e_cation)
shift = minimize_scalar(curve, bounds=(offsets[0], offsets[-1]),
                        method="bounded").x
linear_shift = -curve.deriv()(0.0) / curve.deriv(2)(0.0)
assert 0.02 < shift < offsets[-1] - 0.005
assert 0.4 < linear_shift / shift < 1.2

# Probe the soft bend of M and the out-of-plane motion of the proton.
x = x_m.copy()
for rows, sign in ((slice(1, 5), 1), (slice(5, 9), -1)):
    t = np.radians(10.0) * sign
    rot = np.array([[np.cos(t), -np.sin(t), 0],
                    [np.sin(t), np.cos(t), 0], [0, 0, 1]])
    x[rows] = (x_m[rows] - x_m[0]) @ rot.T + x_m[0]
bent_angle = np.degrees(angle(x, 1, 0, 5))
bend_cost = hartree_fock(sym_m, x, 0, guess=mf_m.make_rdm1()).e_tot - mf_m.e_tot
x = x_p.copy()
oh = x_p[9] - x_p[0]
tilt = np.radians(20.0)
x[9] = x_p[0] + np.cos(tilt) * oh + np.sin(tilt) * np.array(
    [0.0, 0.0, np.linalg.norm(oh)])
tilt_cost = hartree_fock(sym_p, x, 1, guess=mf_p.make_rdm1()).e_tot - mf_p.e_tot

# Cleavage energies in the larger basis, at the relaxed geometries.
species = {"M": (sym_m, x_m, 0), "MH+": (sym_p, x_p, 1),
           "SiH3OH": (sym_ol, x_ol, 0), "SiH3O-": (sym_ate, x_ate, -1),
           "SiH3+": (sym_cat, x_cat, 1)}
energy = {"HF": {}, "MP2": {}}
for name, (symbols, xyz, charge) in species.items():
    mf = hartree_fock(symbols, xyz, charge, basis=LARGE)
    core = 5 * symbols.count("Si") + symbols.count("O")
    pt = mp.MP2(mf, frozen=core)
    pt.kernel()
    energy["HF"][name] = mf.e_tot
    energy["MP2"][name] = mf.e_tot + pt.e_corr

print("Si-O lengths in M: %.3f, %.3f angstrom" % tuple(r_m))
print("Si-O lengths in MH+: %.3f, %.3f angstrom" % tuple(r_p))
print("mean lengthening, fully relaxed: %.3f angstrom" % (r_p - r_m).mean())
print("Si-O-Si angle in M: %.1f degrees" % np.degrees(angle(x_m, 1, 0, 5)))
print("Si-O-Si angle in MH+: %.1f degrees" % np.degrees(angle(x_p, 1, 0, 5)))
print("O-H length in MH+: %.3f angstrom" % (distance(x_p, 0, 9) * BOHR))
print("M bent to %.1f degrees, energy change: %.2f kJ/mol"
      % (bent_angle, bend_cost * KJ))
print("proton tilted 20 degrees out of plane, energy change: %.2f kJ/mol"
      % (tilt_cost * KJ))
print("scan: bond change (angstrom), P, electrostatic, relaxation (kJ/mol)")
for row in zip(offsets, affinity * KJ, electrostatic * KJ, relaxation * KJ):
    print("  %+.2f  %.1f  %.1f  %.1f" % row)
print("opening force on each bond: %.1f, %.1f kJ/mol/angstrom"
      % tuple(push * KJ))
print("dP/dr from gradients: %.1f kJ/mol/angstrom" % (push.sum() * KJ))
print("dP/dr from energy scan: %.1f kJ/mol/angstrom" % (slope_scan * KJ))
print("electrostatic part of dP/dr: %.1f kJ/mol/angstrom" % (slope_es * KJ))
print("relaxation part of dP/dr: %.1f kJ/mol/angstrom" % (slope_relax * KJ))
print("linear-response lengthening: %.3f angstrom" % linear_shift)
print("lengthening at scan minimum: %.3f angstrom" % shift)
for method, e in energy.items():
    d0 = e["SiH3+"] + e["SiH3O-"] - e["M"]
    dp = e["SiH3+"] + e["SiH3OH"] - e["MH+"]
    pa_m = e["M"] - e["MH+"]
    pa_ate = e["SiH3O-"] - e["SiH3OH"]
    assert d0 > dp > 0
    assert pa_ate > pa_m > 0
    for name in species:
        print("%s energy of %s: %.6f hartree" % (method, name, e[name]))
    print("%s proton affinity of M: %.1f kJ/mol" % (method, pa_m * KJ))
    print("%s proton affinity of SiH3O-: %.1f kJ/mol" % (method, pa_ate * KJ))
    print("%s D0: %.1f kJ/mol" % (method, d0 * KJ))
    print("%s D+: %.1f kJ/mol" % (method, dp * KJ))
    print("%s lowering D0 - D+: %.1f kJ/mol = %.2f eV"
          % (method, (d0 - dp) * KJ, (d0 - dp) * HARTREE / const.e))
print("RT ln10 at 298.15 K: %.3f kJ/mol per pKa unit"
      % (const.R * 298.15 * np.log(10) / 1000))
print("all assertions hold")
```

Printed output:

```
Si-O lengths in M: 1.619, 1.619 angstrom
Si-O lengths in MH+: 1.783, 1.784 angstrom
mean lengthening, fully relaxed: 0.164 angstrom
Si-O-Si angle in M: 165.7 degrees
Si-O-Si angle in MH+: 131.6 degrees
O-H length in MH+: 0.976 angstrom
M bent to 145.7 degrees, energy change: 1.96 kJ/mol
proton tilted 20 degrees out of plane, energy change: 1.53 kJ/mol
scan: bond change (angstrom), P, electrostatic, relaxation (kJ/mol)
  -0.05  568.6  -75.5  644.1
  +0.00  621.8  -31.2  653.1
  +0.08  702.6  35.5  667.1
  +0.16  777.9  96.9  681.0
  +0.26  864.0  165.8  698.2
opening force on each bond: 522.0, 522.2 kJ/mol/angstrom
dP/dr from gradients: 1044.1 kJ/mol/angstrom
dP/dr from energy scan: 1044.1 kJ/mol/angstrom
electrostatic part of dP/dr: 866.3 kJ/mol/angstrom
relaxation part of dP/dr: 177.8 kJ/mol/angstrom
linear-response lengthening: 0.112 angstrom
lengthening at scan minimum: 0.159 angstrom
HF energy of M: -656.259282 hartree
HF energy of MH+: -656.558303 hartree
HF energy of SiH3OH: -366.131515 hartree
HF energy of SiH3O-: -365.542403 hartree
HF energy of SiH3+: -290.327960 hartree
HF proton affinity of M: 785.1 kJ/mol
HF proton affinity of SiH3O-: 1546.7 kJ/mol
HF D0: 1021.1 kJ/mol
HF D+: 259.5 kJ/mol
HF lowering D0 - D+: 761.6 kJ/mol = 7.89 eV
MP2 energy of M: -656.592254 hartree
MP2 energy of MH+: -656.889634 hartree
MP2 energy of SiH3OH: -366.393424 hartree
MP2 energy of SiH3O-: -365.819780 hartree
MP2 energy of SiH3+: -290.389769 hartree
MP2 proton affinity of M: 780.8 kJ/mol
MP2 proton affinity of SiH3O-: 1506.1 kJ/mol
MP2 D0: 1004.8 kJ/mol
MP2 D+: 279.5 kJ/mol
MP2 lowering D0 - D+: 725.3 kJ/mol = 7.52 eV
RT ln10 at 298.15 K: 5.708 kJ/mol per pKa unit
all assertions hold
```
